# Separating bulk and surface plasmon losses in REELS

Dear Marta,

Applied to a reflection electron energy-loss spectrum that contains surface losses, the Tougaard-Chorkendorff recursion returns a negative line at the sum of the bulk and surface plasmon energies. A model with one bulk mode and one surface mode shows where this line comes from, gives its weight in closed form, and shows how a second spectrum removes it.

## Premises and conventions

The model metal stands in for your aluminium film. Its parameters are assumed, so the numbers below belong to the model and not to aluminium. The primary energy is $E_0=$ 2000 eV.

- $T$ is the energy loss. The elastic peak has area $A_0$ and is treated as a delta function at $T=0$. The inelastic part is $j(T)$, per unit energy.
- $K(T)$ is the probability of a bulk loss $T$ per unit path length and unit energy. Its integral over $T$ is $1/\lambda$, with $\lambda$ the bulk inelastic mean free path.
- The detected electrons have travelled a path $s$ in the metal with distribution $e^{-s/L}/L$. Neither $L$ nor $K$ changes as energy is lost, and $K$ is the same at every depth.
- Bulk losses are independent events along the path. Surface losses are independent of them and of each other, and their mean number $p$ covers the way in and the way out together.

The bulk mode has an assumed energy $\hbar\omega_b=$ 15 eV. For the surface mode I take an undamped Drude metal, $\varepsilon=1-\omega_b^2/\omega^2$, with a flat face to vacuum and no retardation. The surface condition $\varepsilon=-1$ gives $\omega_s=\omega_b/\sqrt2$, hence $\hbar\omega_s=$ 10.6 eV.

An electron that has excited $n$ bulk and $m$ surface quanta has lost $n\hbar\omega_b+m\hbar\omega_s$. Since $\sqrt2$ is irrational, two different pairs $(n,m)$ never give the same loss. Each line in the spectrum therefore has a unique label.

## The bulk mode alone

Here $K(T)=\delta(T-\hbar\omega_b)/\lambda$. On a path $s$ the number of losses follows a Poisson distribution with mean $s/\lambda$. Averaging over paths gives the probability of $n$ losses:

$$
\int_0^\infty \frac{e^{-s/L}}{L}\,\frac{(s/\lambda)^n}{n!}\,e^{-s/\lambda}\,ds=(1-b)\,b^n,\qquad b=\frac{L}{\lambda+L}.
$$

The partial intensities are geometric. With

$$
k=\frac{\lambda L}{\lambda+L}
$$

we have $b=k/\lambda$. Relative to the elastic peak, the $n$-th line has area $b^n$.

Now write $g(T)=j(T)/A_0$ and apply the recursion

$$
X(T)=g(T)-\int_0^T X(T')\,g(T-T')\,dT'.
$$

For lines the integral becomes a sum over all ways of splitting a loss into two smaller ones. The first line gives $X_1=b$. The second gives $X_2=b^2-b\cdot b=0$. If $X_2,\dots,X_{n-1}$ vanish, then $X_n=b^n-b\cdot b^{n-1}=0$ as well. The result is one line of weight $b$ at $\hbar\omega_b$, which is $kK(T)$.

With the assumed lengths $\lambda=$ 4 nm and $L=$ 12 nm, we get $k=$ 3.00 nm and $b=$ 0.750. The double loss has relative area 0.562 in the spectrum and zero in $X$.

## The general bulk statement

For any $K(T)$ the same path average applies. Let $*$ denote convolution over $T$, and put $B=kK$. The $n$-fold loss contributes the $n$-fold convolution of $B$ with itself, so

$$
g=B+B*B+B*B*B+\dots
$$

Everything after the first term is $B*g$. Therefore $B=g-B*g$, or written out,

$$
kK(T)=\frac{1}{A_0}\left[j(T)-\int_0^T kK(T')\,j(T-T')\,dT'\right].
$$

This is the Tougaard-Chorkendorff formula. The area of $B$ is $b<1$, so the series has a finite total area. The one-mode calculation is the special case in which $B$ is a single line.

## Adding the surface mode

The probability of $m$ surface losses is $e^{-p}p^m/m!$. Let $C$ be the total area of the spectrum, elastic peak included. Then

$$
A_0=C\,(1-b)\,e^{-p},\qquad c_{nm}=b^n\,\frac{p^m}{m!},
$$

where $c_{nm}$ is the area of line $(n,m)$ relative to the elastic peak. The bulk factor is geometric and the surface factor is Poissonian.

Mark each bulk quantum by a factor $u$ and each surface quantum by a factor $v$. Convolution of spectra becomes multiplication of polynomials or power series, and the whole spectrum, elastic peak included, is

$$
c(u,v)=\frac{e^{pv}}{1-bu}.
$$

The recursion reads $X=(c-1)-X(c-1)$, so $Xc=c-1$ and

$$
X=1-\frac1c=1-(1-bu)\,e^{-pv}.
$$

Expanding to second order,

$$
X=bu+pv-bp\,uv-\tfrac12p^2v^2+\dots
$$

The two single losses come out with their correct weights $b$ and $p$. The cross term has weight $-bp$.

You can check it by hand. The spectrum has area $bp$ at the sum loss. The recursion subtracts bulk followed by surface, $bp$, and surface followed by bulk, another $bp$. That leaves $bp-2bp=-bp$. The recursion counts two orderings because it treats both losses as events along one exponential path. The product of independent bulk and surface probabilities contains the pair once.

The double surface loss follows the same pattern: $p^2/2-p^2=-p^2/2$. The double bulk loss still cancels.

## Numbers for two geometries

Let the mean number of surface losses depend on the angles from the surface normal as

$$
p=a\left(\frac1{\cos\theta_{\rm in}}+\frac1{\cos\theta_{\rm out}}\right),
$$

with an assumed $a=$ 0.1. This angular law is a premise of the model. I keep $\theta_{\rm in}=$ 30° and take two exit angles, 30° and 70°. The lengths $\lambda$ and $L$ are assumed equal in both geometries. Then $p_1=$ 0.231, $p_2=$ 0.408, and their ratio is $r=p_2/p_1=$ 1.77.

In the table, $c$ is the line area relative to the elastic peak and $X$ is the output of the recursion. The subscripts 1 and 2 label the geometries.

| Line $(n,m)$ | Loss (eV) | Kinetic energy (eV) | $c_1$ | $X_1$ | $c_2$ | $X_2$ |
|---|---|---|---|---|---|---|
| (0,1) | 10.6 | 1989.4 | 0.231 | 0.231 | 0.408 | 0.408 |
| (1,0) | 15 | 1985.0 | 0.750 | 0.750 | 0.750 | 0.750 |
| (0,2) | 21.2 | 1978.8 | 0.0267 | −0.0267 | 0.0832 | −0.0832 |
| (1,1) | 25.6 | 1974.4 | 0.173 | −0.173 | 0.306 | −0.306 |
| (2,0) | 30.0 | 1970.0 | 0.562 | 0 | 0.562 | 0 |

The surface modes also affect the mean free path you would infer. Setting $u=v=1$ gives the total area of $X$:

$$
b_{\rm app}=1-(1-b)e^{-p}=1-\frac{A_0}{C}.
$$

In the first geometry this is 0.802, against the true $b=$ 0.750. If you read it as $L/(\lambda_{\rm app}+L)$, you obtain $\lambda_{\rm app}=$ 2.97 nm instead of 4 nm. The inferred mean free path is too short because the surface losses have been charged to the bulk.

## What one spectrum leaves open

If you knew beforehand that bulk events lose $\hbar\omega_b$ and surface events lose $\hbar\omega_s$, one spectrum would suffice. You would read $b$ and $p$ from the first two lines. The difficulty begins when both loss functions are unknown.

Let $S(T)$ be the mean number of surface losses per unit energy, with area $p$. In the model, $S=pv$ and $B=bu$. Choose any $b'$ between 0 and $b$, and set

$$
B'=b'u,\qquad S'=pv+\sum_{n\ge1}\frac{b^n-b'^n}{n}\,u^n.
$$

All weights are non-negative. Because $\sum_{n\ge1} b^nu^n/n=-\ln(1-bu)$, we find

$$
\frac{e^{S'}}{1-B'}=\frac{e^{pv}}{1-bu}.
$$

Every choice of $b'$ reproduces the same relative line areas. At $b'=0$ the whole spectrum is attributed to the surface. One spectrum, even with non-negative loss functions required, therefore does not fix the division.

The second geometry does distinguish these choices. It multiplies $S'$ by $r$, so the single bulk line would have relative area $b'+r(b-b')$. The table shows $b$ in both geometries. Since $r\ne1$, this forces $b'=b$.

## Separation with two spectra

For general loss functions, keep $B$ the same in both geometries and let the surface function be $S$ in the first and $rS$ in the second, with $r$ known. In the convolution algebra the unit element is $\delta(T)$, and exponentials and logarithms are defined by their power series. The two spectra obey

$$
\ln(\delta+g_1)=S-\ln(\delta-B),\qquad
\ln(\delta+g_2)=rS-\ln(\delta-B).
$$

Call the left-hand sides $\Lambda_1$ and $\Lambda_2$. Subtraction removes the bulk:

$$
S=\frac{\Lambda_2-\Lambda_1}{r-1}.
$$

The logarithm can be computed by a recursion much like the one you already use. Multiplication by $T$ obeys the product rule under convolution, $T(f*h)=(Tf)*h+f*(Th)$, because the two partial losses add up to $T$. Applied to $\delta+g_i=\exp\Lambda_i$, it gives $Tg_i=(T\Lambda_i)*(\delta+g_i)$, so

$$
\Lambda_i(T)=g_i(T)-\frac1T\int_0^T T'\Lambda_i(T')\,g_i(T-T')\,dT'.
$$

Once $S$ is known, form $H=\Lambda_1-S=-\ln(\delta-B)$. The same product rule applied to $\delta-B=\exp(-H)$ yields

$$
B(T)=H(T)-\frac1T\int_0^T T'H(T')\,B(T-T')\,dT'.
$$

Finally $K=B/k$. The area of $B$ is $b$, and with a known $L$ it gives $\lambda=L(1-b)/b$ and then $k=\lambda b$.

## The separation in the two-mode model

At the surface line, $\Lambda_1$ and $\Lambda_2$ equal the measured areas 0.231 and 0.408. Their difference divided by $r-1$ gives $S=$ 0.231, which is $p_1$. At the bulk line the areas are equal, so $S$ vanishes there and $B=b=$ 0.750.

At the sum loss, the logarithmic recursion gives

$$
\Lambda(1,1)=bp-\frac{\hbar\omega_b\,bp+\hbar\omega_s\,bp}{\hbar\omega_b+\hbar\omega_s}=0
$$

in each geometry. The factor $T'/T$ weights the two orderings so that together they count once. The negative line is gone from both $S$ and $B$.

At the double bulk loss, $\Lambda=b^2-b^2/2=b^2/2$ in both spectra. It cancels in $S$ and remains in $H$. The last recursion then gives $B=b^2/2-b^2/2=0$. The recovered functions are $S=p_1v$ and $B=bu$, as put in.

## If the surface ratio is wrong

Suppose you use $r'$ in place of $r$. The extracted surface function becomes $S(r-1)/(r'-1)$, and the remainder is left in the bulk result. At $\hbar\omega_s$ its weight is

$$
\Delta=p_1\,\frac{r'-r}{r'-1}.
$$

With $r'=$ 2, this gives $\Delta=$ 0.0540. The bulk result is then $1-(1-bu)e^{-\Delta v}$, so the cross term returns with weight $-b\Delta=$ −0.0405. In this model, with $r'>1$, a positive line at $\hbar\omega_s$ together with a negative one at the sum loss means that $r'$ is too large.

## If the path lengths differ

If $L$ changes between the geometries, $B$ becomes $\kappa B$ in the second one, with $\kappa=k_2/k_1$. Put the losses on a grid that starts above zero and work upwards. At each grid point,

$$
\Lambda_1=B+S+\dots,\qquad \Lambda_2=\kappa B+rS+\dots,
$$

where the dots contain values of $B$ at smaller losses, already found. The two linear equations have determinant $r-\kappa$. With $r$ and $\kappa$ known, the separation is unique when $r\ne\kappa$. This point-by-point solution therefore needs a second spectrum that changes the surface and bulk strengths by different factors.

Yours,

Henrik